# The Magnetic Dipole Sum Rule and Its Violation by Spin-Orbit Coupling: a program that tests the result

```python
# Result under test: for a fixed orbital state whose spin is turned to x, y, z,
# the projections T_n of the magnetic dipole operator on the field axis obey
# T_x + T_y + T_z = 0; spin-orbit coupling zeta breaks this only from order zeta^2
# if the orbital ground state is nondegenerate.
# T_a = sum_b Q_ab s_b, Q_ab = delta_ab - 3 r_a r_b (unit vector r), hbar = 1.
# H = H_orbital - B n.S + zeta l.s ; energies in Ry.
# delta: height of xz, yz above xy; e_g: energy of the two upper d orbitals.
import numpy as np
from scipy.constants import physical_constants

RY_EV = physical_constants["Rydberg constant times hc in eV"][0]

# ---- angular quadrature, exact for the polynomials needed here
cos_t, w_t = np.polynomial.legendre.leggauss(8)
phi = 2 * np.pi * np.arange(16) / 16
C, P = np.meshgrid(cos_t, phi, indexing="ij")
weight = (np.repeat(w_t[:, None], 16, axis=1) / 32).ravel()
sin_t = np.sqrt(1 - C**2)
r = np.array([(sin_t * np.cos(P)).ravel(), (sin_t * np.sin(P)).ravel(), C.ravel()])

# ---- real d orbitals as quadratic forms, order yz, xz, xy, z2, x2-y2
forms = np.zeros((5, 3, 3))
forms[0, 1, 2] = forms[0, 2, 1] = 1
forms[1, 0, 2] = forms[1, 2, 0] = 1
forms[2, 0, 1] = forms[2, 1, 0] = 1
forms[3] = np.diag([-1, -1, 2])
forms[4] = np.diag([1, -1, 0])
d_val, d_grad = [], []
for A in forms:
    f = np.einsum("ai,ab,bi->i", r, A, r)
    norm = np.sqrt(np.sum(weight * f * f))
    d_val.append(f / norm)
    d_grad.append(2 * A @ r / norm)
d_val = np.array(d_val)
p_val = np.sqrt(3) * r
p_grad = [np.sqrt(3) * np.repeat(np.eye(3)[:, [a]], r.shape[1], axis=1)
          for a in range(3)]


def angular_momentum(values, gradients):
    size = len(values)
    out = np.zeros((3, size, size), complex)
    for k in range(size):
        turned = np.cross(r, gradients[k], axis=0)
        out[:, :, k] = -1j * np.einsum("i,mi,ai->am", weight, values, turned)
    return out


l_d = angular_momentum(d_val, d_grad)
l_p = angular_momentum(p_val, p_grad)
Q = np.zeros((3, 3, 5, 5))
for a in range(3):
    for b in range(3):
        kernel = float(a == b) - 3 * r[a] * r[b]
        Q[a, b] = np.einsum("i,mi,ni->mn", weight * kernel, d_val, d_val)
dipole = np.einsum("i,mi,ai,pi->amp", weight, d_val, r, p_val)
spin = 0.5 * np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
one2 = np.eye(2)
axes = np.eye(3)

assert np.allclose(l_d[0] @ l_d[1] - l_d[1] @ l_d[0], 1j * l_d[2], atol=1e-12)
assert np.allclose(sum(m @ m for m in l_d), 6 * np.eye(5), atol=1e-12)


def operators(index):
    """Spin-orbit operator, spin vector and T vector in chosen d orbitals."""
    pick = np.ix_(index, index)
    LS = sum(np.kron(l_d[a][pick], spin[a]) for a in range(3))
    S = np.array([np.kron(np.eye(len(index)), spin[a]) for a in range(3)])
    T = np.array([sum(np.kron(Q[a, b][pick], spin[b]) for b in range(3))
                  for a in range(3)])
    return LS, S, T


def ground(H0, zeta, B, n, ops):
    LS, S, _ = ops
    H = H0 + zeta * LS - B * np.einsum("a,aij->ij", n, S)
    energy, vectors = np.linalg.eigh(H)
    assert energy[1] - energy[0] > 1e-8      # the ground state must be unique
    return vectors[:, 0]


def mean(vector_operator, n, psi):
    O = np.einsum("a,aij->ij", n, vector_operator)
    return np.vdot(psi, O @ psi).real


def projections(H0, zeta, B, ops, triad=axes):
    """T and S projected on the field axis, one ground state per axis."""
    T_out, S_out = [], []
    for n in triad:
        psi = ground(H0, zeta, B, n, ops)
        T_out.append(mean(ops[2], n, psi))
        S_out.append(mean(ops[1], n, psi))
    return np.array(T_out), np.array(S_out)


t2g, full = operators([0, 1, 2]), operators(list(range(5)))


def field_t2g(delta):
    return np.kron(np.diag([delta, delta, 0.0]), one2)


delta, B, e_g = 0.02, 0.02, 0.20
H_t = field_t2g(delta)
H_d = np.kron(np.diag([delta, delta, 0.0, e_g, e_g]), one2)

# ---- explicit form of Q inside t2g
for a in range(3):
    for b in range(3):
        expected = np.zeros((3, 3))
        if a == b:
            expected -= 2 / 7 * np.eye(3)
            expected[a, a] += 6 / 7
        else:
            expected[a, b] = expected[b, a] = -3 / 7
        assert np.allclose(Q[a, b][:3, :3], expected, atol=1e-12)

# ---- decoupled case, low symmetry, interacting two-electron state, tilted triad
h_low = np.diag([0.0, 0.3, 0.7, 1.2, 1.6])
for k in range(4):
    h_low[k, k + 1] = h_low[k + 1, k] = 0.1
one10 = np.eye(10)


def lift(o):
    return np.kron(o, one10) + np.kron(one10, o)


pair = (lift(full[0]), np.array([lift(o) for o in full[1]]),
        np.array([lift(o) for o in full[2]]))
swap = np.eye(100).reshape(10, 10, 10, 10).transpose(1, 0, 2, 3).reshape(100, 100)
repulsion = sum(np.kron(np.kron(Q[a, b], one2), np.kron(Q[a, b], one2))
                for a in range(3) for b in range(3))
# symmetric (non-fermionic) states are pushed far up in energy
H_pair = lift(np.kron(h_low, one2)) + 0.2 * repulsion + 25 * (np.eye(100) + swap)
triad = np.linalg.qr(np.random.default_rng(4).normal(size=(3, 3)))[0].T
B_pair = 1.5
T_pair, S_pair = projections(H_pair, 0.0, B_pair, pair, triad)
assert np.allclose(S_pair, 1, atol=1e-9)
assert np.max(abs(T_pair)) > 0.01 and abs(T_pair.sum()) < 1e-10


def slope(H0, field, ops, step, frame=axes):
    plus = projections(H0, step, field, ops, frame)[0]
    minus = projections(H0, -step, field, ops, frame)[0]
    return (plus - minus) / (2 * step)


pair_slope = slope(H_pair, B_pair, pair, 1e-4, triad)
assert np.max(abs(pair_slope)) > 1e-3 and abs(pair_slope.sum()) < 1e-5

# ---- components within a single state do not sum to zero
psi_z = ground(H_t, 0.0, B, axes[2], t2g)
single = np.array([mean(t2g[2], n, psi_z) for n in axes])
assert abs(single.sum() - 2 / 7) < 1e-12

# ---- first-order changes; truncation error is of relative order (step/delta)^2
t_slope = slope(H_t, B, t2g, 1e-4 * delta)
d_slope = slope(H_d, B, full, 1e-4 * delta)
assert np.allclose(t_slope, np.array([-3 / 14, -3 / 14, 3 / 7]) / (delta + B),
                   rtol=1e-5)
assert abs(d_slope.sum()) < 1e-5 * np.max(abs(d_slope))


# ---- second-order coefficient of the sum
def curvature(H0, field, ops, step):
    total = sum(projections(H0, sign * step, field, ops)[0].sum()
                for sign in (1, -1))
    return total / (2 * step**2)


def quadratic_law(d, b):
    return (d + 6 * b) / (14 * d * (d + b)**2)


for d_test, b_test in [(0.02, 0.02), (0.03, 0.01), (0.02, 0.07)]:
    numeric = curvature(field_t2g(d_test), b_test, t2g, 1e-3 * d_test)
    assert abs(numeric / quadratic_law(d_test, b_test) - 1) < 1e-4
coef_t = curvature(H_t, B, t2g, 1e-3 * delta)
coef_d = curvature(H_d, B, full, 1e-3 * delta)


# ---- reduced two- and three-state solutions against full diagonalization
def reduced_solution(zeta, d, b):
    angle = 0.5 * np.arctan2(np.sqrt(2) * zeta, d + b + zeta / 2)
    Tz = (2 / 7 * np.cos(angle)**2 + 1 / 7 * np.sin(angle)**2
          + 3 * np.sin(2 * angle) / (7 * np.sqrt(2)))
    H3 = np.full((3, 3), zeta / 2)
    np.fill_diagonal(H3, [-b / 2, d - b / 2, d + b / 2])
    v = np.linalg.eigh(H3)[1][:, 0]
    T3 = np.array([[-2, 0, 3], [0, -2, 3], [3, 3, -4]]) / 14
    Tx = v @ T3 @ v
    return np.array([Tx, Tx, Tz])


zetas = [0.0, 0.001, 0.002, 0.005, 0.01, 0.02, 0.03, 0.05]
rows = []
for zeta in zetas:
    T_t, _ = projections(H_t, zeta, B, t2g)
    T_d, S_d = projections(H_d, zeta, B, full)
    assert np.allclose(T_t, reduced_solution(zeta, delta, B), atol=1e-10)
    rows.append((zeta, T_t, T_d, S_d))
assert abs(rows[0][1].sum()) < 1e-12 and abs(rows[0][2].sum()) < 1e-12

# ---- strong coupling inside t2g; remaining error is of order delta/zeta
T_strong = projections(H_t, 1e5 * delta, B, t2g)[0]
strong_limit = (4 * np.sqrt(3) - 3) / 21
assert abs(T_strong.sum() - strong_limit) < 1e-4

# ---- no level crossing for a z field if B <= 2 delta, crossing beyond it
pure = np.kron(np.array([1, 1j, 0]) / np.sqrt(2), [1, 0])
for ratio, should_cross in [(1.0, False), (1.9, False), (2.5, True)]:
    psi = ground(H_t, 100 * delta, ratio * delta, axes[2], t2g)
    assert (abs(np.vdot(pure, psi))**2 > 0.5) == should_cross

# ---- orbitally degenerate level: violation survives as zeta becomes small
T_deg = projections(field_t2g(0.0), 1e-4, B, t2g)[0]
T_deg_smaller = projections(field_t2g(0.0), 1e-5, B, t2g)[0]
assert np.allclose(T_deg, -1 / 7, atol=1e-9)
assert np.allclose(T_deg_smaller, -1 / 7, atol=1e-9)

# ---- spin sum rule from explicit 2p -> 3d intensities into empty d states
LS_p = sum(np.kron(l_p[a], spin[a]) for a in range(3))
P_upper = (LS_p + np.eye(6)) / 1.5
P_lower = np.eye(6) - P_upper


def spectrum_ratio(psi, k):
    empty = np.eye(10) - np.outer(psi, psi.conj())
    a, b = (k + 1) % 3, (k + 2) % 3
    raising = np.kron((dipole[a] + 1j * dipole[b]) / np.sqrt(2), one2)
    lowering = np.kron((dipole[a] - 1j * dipole[b]) / np.sqrt(2), one2)
    linear = np.kron(dipole[k], one2)

    def intensity(D, core):
        return np.trace(core @ D.conj().T @ empty @ D).real

    diff3 = intensity(raising, P_upper) - intensity(lowering, P_upper)
    diff2 = intensity(raising, P_lower) - intensity(lowering, P_lower)
    total = sum(intensity(D, np.eye(6)) for D in (raising, lowering, linear))
    return (diff3 - 2 * diff2) / total


zeta_x = 0.02
xmcd = []
for k in range(3):
    psi = ground(H_d, zeta_x, B, axes[k], full)
    effective = mean(full[1], axes[k], psi) + 3.5 * mean(full[2], axes[k], psi)
    ratio = spectrum_ratio(psi, k)
    assert abs(ratio + 2 / 3 * effective / 9) < 1e-12
    xmcd.append((ratio, effective))

# ---- numbers for the text
print(f"delta = {delta:.3f} Ry = {delta * RY_EV:.4f} eV")
print(f"B = {B:.3f} Ry = {B * RY_EV:.4f} eV")
print(f"e_g energy = {e_g:.3f} Ry = {e_g * RY_EV:.4f} eV")
print("T and S below are in units of hbar")
print("two-electron state, zeta=0, tilted triad: T_n =",
      " ".join(f"{t:.5f}" for t in T_pair))
print(f"  its sum, absolute value = {abs(T_pair.sum()):.1e}")
print("  slopes dT_n/dzeta (1/Ry, this test's energy scale) =",
      " ".join(f"{t:.5f}" for t in pair_slope))
print(f"  sum of slopes, absolute value = {abs(pair_slope.sum()):.1e} 1/Ry")
print(f"one state, field z, zeta=0: T_x+T_y+T_z = {single.sum():.5f}")
print("t2g slopes dT_n/dzeta for x, y, z (1/Ry) =",
      " ".join(f"{t:.4f}" for t in t_slope))
print("full d slopes dT_n/dzeta for x, y, z (1/Ry) =",
      " ".join(f"{t:.4f}" for t in d_slope))
print(f"quadratic coefficient, t2g, numerical = {coef_t:.3f} 1/Ry^2")
print(f"quadratic coefficient, t2g, formula = {quadratic_law(delta, B):.3f} 1/Ry^2")
print(f"quadratic coefficient, full d, numerical = {coef_d:.3f} 1/Ry^2")
print("t2g: zeta(Ry)  T_x=T_y   T_z       sum       quadratic law")
for zeta, T_t, _, _ in rows:
    print(f"     {zeta:.3f}    {T_t[0]:8.5f}  {T_t[2]:8.5f}  "
          f"{T_t.sum() + 0.0:8.5f}  {quadratic_law(delta, B) * zeta**2:8.5f}")
print("full d: zeta(Ry)  T_x=T_y   T_z       sum T     mean S   error(%)")
for zeta, _, T_d, S_d in rows:
    assert abs(T_d[0] - T_d[1]) < 1e-10
    error = 100 * 3.5 * T_d.sum() / S_d.sum()
    print(f"        {zeta:.3f}    {T_d[0]:8.5f}  {T_d[2]:8.5f}  "
          f"{T_d.sum():8.5f}  {S_d.mean():8.5f}  {error:7.3f}")
print(f"t2g strong-coupling sum: numerical {T_strong.sum():.5f}, "
      f"formula {strong_limit:.5f}")
print(f"degenerate t2g, zeta=0.0001 Ry: T_n = {T_deg[0]:.5f}, "
      f"sum = {T_deg.sum():.5f}")
print(f"spectra at zeta = {zeta_x:.3f} Ry, full d, 9 holes:")
for name, (ratio, effective) in zip("xyz", xmcd):
    print(f"  axis {name}: (dL3-2dL2)/total = {ratio:.6f}, "
          f"S+3.5T = {effective:.5f}")
print("finished without a failed check")
```

Running it gives:

```
delta = 0.020 Ry = 0.2721 eV
B = 0.020 Ry = 0.2721 eV
e_g energy = 0.200 Ry = 2.7211 eV
T and S below are in units of hbar
two-electron state, zeta=0, tilted triad: T_n = -0.04004 0.13379 -0.09375
  its sum, absolute value = 2.4e-15
  slopes dT_n/dzeta (1/Ry, this test's energy scale) = -0.00378 0.08109 -0.07732
  sum of slopes, absolute value = 6.7e-09 1/Ry
one state, field z, zeta=0: T_x+T_y+T_z = 0.28571
t2g slopes dT_n/dzeta for x, y, z (1/Ry) = -5.3571 -5.3571 10.7143
full d slopes dT_n/dzeta for x, y, z (1/Ry) = -5.3571 -5.3571 10.7143
quadratic coefficient, t2g, numerical = 312.500 1/Ry^2
quadratic coefficient, t2g, formula = 312.500 1/Ry^2
quadratic coefficient, full d, numerical = 528.851 1/Ry^2
t2g: zeta(Ry)  T_x=T_y   T_z       sum       quadratic law
     0.000    -0.14286   0.28571  -0.00000   0.00000
     0.001    -0.14797   0.29625   0.00031   0.00031
     0.002    -0.15259   0.30640   0.00122   0.00125
     0.005    -0.16367   0.33448   0.00714   0.00781
     0.010    -0.17465   0.37329   0.02399   0.03125
     0.020    -0.18173   0.42567   0.06220   0.12500
     0.030    -0.18212   0.45594   0.09169   0.28125
     0.050    -0.17982   0.48573   0.12609   0.78125
full d: zeta(Ry)  T_x=T_y   T_z       sum T     mean S   error(%)
        0.000    -0.14286   0.28571  -0.00000   0.50000   -0.000
        0.001    -0.14791   0.29635   0.00053   0.49978    0.124
        0.002    -0.15235   0.30681   0.00212   0.49916    0.495
        0.005    -0.16203   0.33688   0.01282   0.49520    3.021
        0.010    -0.16783   0.38154   0.04588   0.48394   11.060
        0.020    -0.15773   0.44913   0.13368   0.45554   34.236
        0.030    -0.13794   0.49368   0.21779   0.42839   59.312
        0.050    -0.09687   0.54413   0.35040   0.38466  106.275
t2g strong-coupling sum: numerical 0.18706, formula 0.18706
degenerate t2g, zeta=0.0001 Ry: T_n = -0.14286, sum = -0.42857
spectra at zeta = 0.020 Ry, full d, 9 holes:
  axis x: (dL3-2dL2)/total = 0.006129, S+3.5T = -0.08274
  axis y: (dL3-2dL2)/total = 0.006129, S+3.5T = -0.08274
  axis z: (dL3-2dL2)/total = -0.148145, S+3.5T = 1.99996
finished without a failed check
```
